# Cooling time and mean cooling rate of a phase-change cell: verification in Python

```python
"""Cooling of a phase-change cell after its heating power is removed.

Result under test: with heat balance C dT/dt = P(t) - G (T - Ta),
abrupt switch-off gives the time from T0 to T1
    t1 = tau ln[(T0 - Ta)/(T1 - Ta)],  tau = C/G,
and the mean cooling rate (T0 - T1)/t1.
T: cell temperature, Ta: surroundings, C: heat capacity,
G: thermal conductance, P: heating power.
Internal units: K, ns, fJ/K, uW/K, uW (1 uW/fJ = 1/ns).
A linear power ramp of finite duration is tested as well.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp

T_start = 900.0
T_end = 600.0
T_ambient = 300.0
heat_capacity = 2.0
conductance = 1.0
ramp_time = 1.0
K_PER_NS_TO_K_PER_S = 1.0e9


def integrate_cooling(power):
    """Integrate the heat balance until the cell reaches T_end."""
    def heat_balance(t, y):
        loss = conductance * (y[0] - T_ambient)
        return [(power(t) - loss) / heat_capacity]

    def reaches_end(t, y):
        return y[0] - T_end

    reaches_end.terminal = True
    reaches_end.direction = -1
    solution = solve_ivp(heat_balance, (0.0, 20.0), [T_start],
                         method="DOP853", events=reaches_end,
                         dense_output=True, max_step=0.01,
                         rtol=1e-10, atol=1e-9)
    assert solution.success and len(solution.t_events[0]) == 1
    return solution.t_events[0][0], solution.sol


# Derived formulas for abrupt switch-off
tau = heat_capacity / conductance
excess_start = T_start - T_ambient
excess_end = T_end - T_ambient
time_formula = tau * np.log(excess_start / excess_end)
mean_rate_formula = (T_start - T_end) / time_formula
rate_start = excess_start / tau
rate_end = excess_end / tau

# Numerical integration of the heat balance
time_numeric, trajectory = integrate_cooling(lambda t: 0.0)
mean_rate_numeric = (T_start - T_end) / time_numeric
assert np.isclose(time_numeric, time_formula, rtol=1e-7)
assert np.isclose(mean_rate_numeric, mean_rate_formula, rtol=1e-7)

# The whole temperature curve, not only its end point
sample_times = np.linspace(0.0, time_numeric, 50)
curve_formula = T_ambient + excess_start * np.exp(-sample_times / tau)
assert np.allclose(trajectory(sample_times)[0], curve_formula, atol=1e-5)

# Time as a sum of dT divided by the local cooling rate
time_quadrature = quad(
    lambda T: heat_capacity / (conductance * (T - T_ambient)),
    T_end, T_start)[0]
assert np.isclose(time_quadrature, time_formula, rtol=1e-9)

# End rates from one-sided differences of the numerical trajectory
h = 1.0e-3


def temperature(t):
    return trajectory(t)[0]


slope_start = (-3 * temperature(0.0) + 4 * temperature(h)
               - temperature(2 * h)) / (2 * h)
slope_end = (3 * temperature(time_numeric)
             - 4 * temperature(time_numeric - h)
             + temperature(time_numeric - 2 * h)) / (2 * h)
assert np.isclose(-slope_start, rate_start, rtol=1e-4)
assert np.isclose(-slope_end, rate_end, rtol=1e-4)
plain_average = 0.5 * (rate_start + rate_end)
assert rate_end < mean_rate_numeric < plain_average < rate_start

# More than half of the time is spent in the slower half of the interval
T_middle = 0.5 * (T_start + T_end)
time_upper = quad(lambda T: heat_capacity / (conductance * (T - T_ambient)),
                  T_middle, T_start)[0]
time_lower = time_numeric - time_upper
assert time_lower > time_upper

# Two common slips
time_constant_rate = (T_start - T_end) / rate_start
rate_using_tau = (T_start - T_end) / tau
assert time_constant_rate < time_numeric
assert rate_using_tau < mean_rate_numeric

# Linear power ramp from the steady state at T_start
holding_power = conductance * excess_start
excess_after_ramp = excess_start * (tau / ramp_time) * (
    1.0 - np.exp(-ramp_time / tau))
assert excess_after_ramp > excess_end
ramp_total_formula = ramp_time + tau * np.log(excess_after_ramp / excess_end)
ramp_total_numeric, ramp_trajectory = integrate_cooling(
    lambda t: holding_power * max(0.0, 1.0 - t / ramp_time))
assert np.isclose(ramp_total_numeric, ramp_total_formula, rtol=1e-6)
ramp_samples = np.linspace(0.0, ramp_time, 30)
ramp_curve = T_ambient + excess_start * (
    1.0 - ramp_samples / ramp_time
    + (tau / ramp_time) * (1.0 - np.exp(-ramp_samples / tau)))
assert np.allclose(ramp_trajectory(ramp_samples)[0], ramp_curve, atol=1e-4)
ramp_mean_rate = (T_start - T_end) / ramp_total_numeric
assert ramp_total_numeric > time_numeric
assert ramp_mean_rate < mean_rate_numeric

# Rounded values claimed in the exercise
assert round(time_numeric, 1) == 1.4
assert round(mean_rate_numeric * K_PER_NS_TO_K_PER_S / 1e11, 1) == 2.2


def show_rate(label, rate):
    print(f"{label}: {rate * K_PER_NS_TO_K_PER_S:.3e} K/s")


print(f"Start temperature: {T_start:.0f} K")
print(f"End temperature: {T_end:.0f} K")
print(f"Surroundings: {T_ambient:.0f} K")
print(f"Heat capacity: {heat_capacity:.1f} fJ/K")
print(f"Thermal conductance: {conductance:.1f} uW/K")
print(f"Time constant: {tau:.1f} ns")
print(f"Holding power at start temperature: {holding_power:.0f} uW")
print(f"Excess temperature at start: {excess_start:.0f} K")
print(f"Excess temperature at end: {excess_end:.0f} K")
print(f"Temperature drop: {T_start - T_end:.0f} K")
print(f"Ratio of excess temperatures: {excess_start / excess_end:.1f}")
print(f"Logarithm of ratio: {np.log(excess_start / excess_end):.4f}")
print(f"Cooling time, formula: {time_formula:.4f} ns")
print(f"Cooling time, numerical integration: {time_numeric:.4f} ns")
show_rate("Mean cooling rate, formula", mean_rate_formula)
show_rate("Mean cooling rate, numerical integration", mean_rate_numeric)
show_rate("Instantaneous rate at start", rate_start)
show_rate("Instantaneous rate at end", rate_end)
show_rate("Plain average of end rates", plain_average)
print(f"Middle temperature: {T_middle:.0f} K")
print(f"Time in upper half of interval: {time_upper:.4f} ns")
print(f"Time in lower half of interval: {time_lower:.4f} ns")
print(f"Slip, initial rate kept: time {time_constant_rate:.4f} ns")
show_rate("Slip, drop divided by time constant", rate_using_tau)
print(f"Power ramp duration: {ramp_time:.1f} ns")
print(f"Temperature at end of ramp: {T_ambient + excess_after_ramp:.1f} K")
print(f"Cooling time with ramp, formula: {ramp_total_formula:.4f} ns")
print(f"Cooling time with ramp, numerical: {ramp_total_numeric:.4f} ns")
show_rate("Mean cooling rate with ramp", ramp_mean_rate)
print("PASS")
```

Running it gives:

```
Start temperature: 900 K
End temperature: 600 K
Surroundings: 300 K
Heat capacity: 2.0 fJ/K
Thermal conductance: 1.0 uW/K
Time constant: 2.0 ns
Holding power at start temperature: 600 uW
Excess temperature at start: 600 K
Excess temperature at end: 300 K
Temperature drop: 300 K
Ratio of excess temperatures: 2.0
Logarithm of ratio: 0.6931
Cooling time, formula: 1.3863 ns
Cooling time, numerical integration: 1.3863 ns
Mean cooling rate, formula: 2.164e+11 K/s
Mean cooling rate, numerical integration: 2.164e+11 K/s
Instantaneous rate at start: 3.000e+11 K/s
Instantaneous rate at end: 1.500e+11 K/s
Plain average of end rates: 2.250e+11 K/s
Middle temperature: 750 K
Time in upper half of interval: 0.5754 ns
Time in lower half of interval: 0.8109 ns
Slip, initial rate kept: time 1.0000 ns
Slip, drop divided by time constant: 1.500e+11 K/s
Power ramp duration: 1.0 ns
Temperature at end of ramp: 772.2 K
Cooling time with ramp, formula: 1.9071 ns
Cooling time with ramp, numerical: 1.9071 ns
Mean cooling rate with ramp: 1.573e+11 K/s
PASS
```
